Where SiCl4 and Silicon Reach Zero Standard Free Energy for SiCl2

**The form of the answer**

Silicon tetrachloride vapour reacts with hot solid silicon to form the dichloride:

SiCl4(g) + Si(s) → 2 SiCl2(g)

For the reaction as written, take the standard enthalpy and entropy changes to be

ΔH° = 325 kJ/mol, ΔS° = 212 J/mol/K.

We seek the temperature T0 at which the standard free energy change ΔG° is zero. From ΔH° and ΔS° one can form the temperature ΔH°/ΔS°. The gas constant R has the same unit as ΔS°, so dimensions alone still allow an unknown function f:

T0 = (ΔH°/ΔS°) f(ΔS°/R).

A symmetry removes this freedom. If the equation is written for λ times the amounts, then ΔH°, ΔS° and ΔG° are all multiplied by λ. The temperature at which ΔG° vanishes cannot change, so f(λΔS°/R) = f(ΔS°/R) for every positive λ. Hence f is a constant c, and

T0 = c ΔH°/ΔS°.

With c of order one, the estimate is quick. Since 212 × 1500 = 318 000, an enthalpy of 325 000 J/mol leaves 7000 J/mol, and 7000/212 = 33. The ratio is therefore about 1533 K.

**The constant, and what has been assumed**

The Gibbs energy is G = H − TS. For a change at fixed temperature,

ΔG°(T) = ΔH° − TΔS°.

Setting this to zero gives c = 1:

T0 = ΔH°/ΔS° = (325 000 J/mol)/(212 J/mol/K) = 1533 K, or 1260 °C.

The superscript ° means that each gas is ideal at p° = 1 bar and that silicon is the pure solid. The two data are taken as values at Tr = 298.15 K, and so far they have been held constant up to T0. Under that assumption ΔG° is a straight line of slope −ΔS°. The slope is negative, so the line crosses zero once: ΔG° is positive below T0 and negative above it.

The positive entropy reflects the extra mole of gas. A model with ideal-gas partition functions for the molecules and a Debye solid for silicon, using rough molecular data, gives at Tr 282.3 J/mol/K for SiCl2, 330.7 for SiCl4 and 16.9 for silicon. Thus

ΔS° ≈ 2(282.3) − 330.7 − 16.9 ≈ 217 J/mol/K.

This lies 5 J/mol/K above the given value. The difference is within what the rough inputs allow. The entropy of a harmonic mode depends only on the ratio of its wavenumber to T, so a 5 % error in the wavenumber changes the entropy by about 5 % of the mode's heat capacity. At Tr the model's vibrational heat capacities, counted with their coefficients, are about 4.35R for SiCl2, 6.86R for SiCl4 and 2.41R for silicon, in total 13.6R. Errors of 5 % that all pushed ΔS° the same way would therefore add up to about 0.05 × 13.6R, or a little under 6 J/mol/K. This only shows the scale of the sensitivity. Of the actual gap, about 2 J/mol/K comes from the Debye model, whose silicon entropy lies below the measured 18.8 J/mol/K, and about 1 J/mol/K from the rough bond lengths; the gas wavenumbers contribute little.

**What happens at T0**

Zero standard free energy is not a threshold for reaction. To see what it does mean, start with one mole of SiCl4 over excess silicon and let a fraction x react at total pressure P. The gas then holds 1 − x moles of SiCl4 and 2x moles of SiCl2, in total 1 + x. With b = P/p°, the partial pressures divided by p° are

a4 = b(1 − x)/(1 + x), a2 = 2bx/(1 + x).

Up to a constant, the Gibbs energy of the system is

G(x) = xΔG° + RT[(1 − x) ln a4 + 2x ln a2].

Its derivative is

dG/dx = ΔG° + RT[−ln a4 + 2 ln a2 + (1 − x) d(ln a4)/dx + 2x d(ln a2)/dx].

The two logarithmic derivatives are

d(ln a4)/dx = −1/(1 − x) − 1/(1 + x),
d(ln a2)/dx = 1/x − 1/(1 + x).

The last two terms in the bracket therefore add up to

−1 − (1 − x)/(1 + x) + 2 − 2x/(1 + x) = 1 − (1 + x)/(1 + x) = 0.

At equilibrium dG/dx = 0, which leaves ΔG° + RT ln(a2²/a4) = 0. Defining K = exp(−ΔG°/RT), we have

K = a2²/a4 = 4bx²/(1 − x²).

The right-hand side rises steadily from zero to infinity as x goes from 0 to 1. There is thus one stationary point, and dG/dx changes there from negative to positive, so it is a minimum. Multiplying out gives K − Kx² = 4bx², and hence

x = [K/(K + 4b)]^(1/2).

At T0, K = 1. At 1 bar, b = 1 and x = 1/√5 = 0.447. Direct numerical minimization of G(x) gives the same conversion, 0.4472. The partial pressures are 0.618 bar of SiCl2 and 0.382 bar of SiCl4, and indeed 0.618²/0.382 = 1.00. Nearly half of the tetrachloride has reacted.

The change with temperature is gradual. With constant data, ln K = −ΔH°/(RT) + ΔS°/R, so

d(ln K)/dT = ΔH°/(RT²).

Near T0, K changes by a factor e in about RT0²/ΔH° = 60 K. When K is much smaller than 4b, the conversion reduces to x ≈ [K/(4b)]^(1/2): it is small but not zero. At 1200 K and 1 bar, for example, K = 8.45 × 10⁻⁴ and x = 0.0145.

**Pressure and the transport of silicon**

T0 belongs to the standard state and does not depend on the reactor pressure. The conversion does. For half conversion, put x = 1/2:

K = 4b(1/4)/(3/4) = 4b/3.

Taking the logarithm and using the constant data,

−ΔH°/(RT) + ΔS°/R = ln(4b/3).

Multiplying by R and solving for T gives

T_half = ΔH°/[ΔS° − R ln(4b/3)],

provided that the denominator is positive. At 1 bar the logarithm is small and T_half = 1551 K, slightly above T0. At 10 Torr, b = 0.01333 and R ln(4b/3) = −33.5 J/mol/K. The denominator becomes 245.5 J/mol/K and T_half falls to 1324 K. Lower pressure favours the side with more gas molecules.

The constant-data model gives these conversions:

1200 K: x = 0.015 at 1 bar, 0.125 at 10 Torr
1300 K: x = 0.051 at 1 bar, 0.403 at 10 Torr
1400 K: x = 0.147 at 1 bar, 0.790 at 10 Torr
1500 K: x = 0.353 at 1 bar, 0.956 at 10 Torr

Suppose the gas reaches equilibrium with silicon at 1400 K and then again at 1200 K, with the total pressure held fixed. Each mole of starting SiCl4 has taken up x moles of silicon, so cooling releases the difference in x. This is 0.133 mol at 1 bar and 0.665 mol at 10 Torr. Silicon is carried from the hot zone to the cooler one. These are yields per mole of starting chloride, not growth rates, which also depend on gas supply and reaction speed.

**Letting the heat capacities act**

The weakest assumption so far is that ΔH° and ΔS° stay constant over more than 1200 K. Let ΔCp be the heat capacity of the products minus that of the reactants. Then

d(ΔH°)/dT = ΔCp, d(ΔS°)/dT = ΔCp/T.

Integrate both from Tr to T and insert them in ΔG° = ΔH° − TΔS°. The two integrals combine into one:

ΔG°(T) = ΔH°(Tr) − TΔS°(Tr) + ∫ from Tr to T of ΔCp(T′)(1 − T/T′) dT′.

Within the range of integration T′ is at most T, so the bracket is negative or zero. A negative ΔCp therefore makes the integral positive and moves the zero of ΔG° upward.

The sign of ΔCp at high temperature follows from counting modes. With classical harmonic vibrations, a bent triatomic gas has Cp = 4R + 3R = 7R, a tetrahedral five-atom gas has 4R + 9R = 13R, and the solid has 3R. Hence

ΔCp → 2(7R) − 13R − 3R = −2R = −16.6 J/mol/K.

The model with quantized vibrations gives −7.7 J/mol/K at Tr and −16.2 J/mol/K at 1533 K, close to this limit. At 1533 K the enthalpy has fallen to 307.1 kJ/mol and the entropy to 189.8 J/mol/K. The free energy there is no longer zero:

ΔG° ≈ 307.1 − 1533 × 0.1898 ≈ 16.1 kJ/mol.

To find the new zero, note that in d(ΔG°)/dT = ΔCp − ΔS° − T(ΔCp/T) the heat-capacity terms cancel, so the slope is still −ΔS°, now with the local value. One linear step gives

δT ≈ 16 100/189.8 ≈ 85 K.

Solving the full equation gives 1618 K, in agreement with this step.

**Comparing the estimates**

The estimate from constant data is 1533 K. With the same data at Tr and the model heat capacities, the zero lies near 1620 K, so the simple result is about 5 % low relative to the corrected one. The effect on composition is larger, because ΔG° enters through an exponential. At 1533 K and 1 bar, K falls from 1 to 0.28 and the conversion from 0.45 to 0.26. The conversions listed above carry the same constant-data approximation and are best read as a guide to trends. With the model heat capacities, the silicon released between 1400 K and 1200 K falls from 0.133 to about 0.075 mol at 1 bar and from 0.665 to about 0.51 mol at 10 Torr, and T_half rises to about 1640 K and 1375 K.

Errors in the data matter on a similar scale. From T0 = ΔH°/ΔS°, to first order,

δT0/T0 = δ(ΔH°)/ΔH° − δ(ΔS°)/ΔS°.

An increase of 10 kJ/mol in the enthalpy raises T0 by 47 K. An increase of 5 J/mol/K in the entropy lowers it by 36 K to first order, or 35 K when the ratio is recalculated. The last digit of 1533 K therefore has arithmetical meaning only, and "near 1530 K" describes the constant-data estimate, not a measured transition.

The remaining neglected effects can be sized as follows.

Solid silicon: anharmonic motion adds to its heat capacity. A rough extra 2 J/mol/K, applied over the whole range from Tr, would raise the corrected zero by a further 15 K. The real excess is near zero at Tr and grows to almost 4 J/mol/K only near 1500 K, so its effect is smaller: tabulated heat capacities for silicon and measured gas wavenumbers put the zero near 1624 K, about 6 K above the model value.

Melting: silicon melts at roughly 1690 K, about 70 K above the corrected zero. Above that point the reactant is a liquid, and its enthalpy and entropy of melting must enter the balance.

Other species: with rough data for SiCl3, its equilibrium pressure at T0 and 1 bar total is about 0.002 bar, against 0.62 bar of SiCl2. An error of 20 kJ/mol in its reaction enthalpy would change this pressure by a factor of nearly five, which still leaves SiCl3 a minor species here. This rests on a formation enthalpy near −320 kJ/mol for SiCl3. Older tables list about −390 kJ/mol, which would give about 0.2 bar of SiCl3 at T0 and 1 bar, so the neglect of SiCl3 is only as secure as that input.

Gas imperfection: a second virial coefficient of rough size 100 cm³/mol gives a relative correction below 0.1 % at 1 bar and T0.

**Beside a real reactor**

Silicon deposition from SiCl4 is typically run at very roughly 1400 to 1500 K, so the temperatures considered here overlap the practical range, and 10 Torr is a plausible reduced pressure. Such reactors usually contain much hydrogen, which opens reactions that form HCl and other chlorosilanes. The conversions above are for a hydrogen-free gas and do not predict the composition in those reactors. A flowing gas may also leave before it reaches equilibrium with the silicon. Neither circumstance moves the zero of ΔG° for the reaction treated here, but both change how much SiCl2 is present. For the zero itself, the largest correction found here comes from the heat capacities, about 85 K upward. The numerical output below gives the detailed values.

Calculated quantities

```
Reaction enthalpy: 325 kJ/mol; entropy: 212 J/mol/K
Gas constant: 8.3145 J/mol/K; reference T: 298.15 K
Simple zero of free energy T0: 1533.0 K = 1260 deg C
Low pressure: 10 Torr = 0.01333 bar
Constant H and S: T(K), dG(kJ/mol), K, x(1 bar), x(10 Torr)
  1200.0  70.60  8.451e-04  0.0145  0.1249
  1300.0  49.40  1.035e-02  0.0508  0.4032
  1400.0  28.20  8.869e-02  0.1473  0.7902
  1500.0  7.00  5.705e-01  0.3533  0.9563
  1533.0  0.00  1.000e+00  0.4472  0.9744
  1600.0  -14.20  2.908e+00  0.6488  0.9910
Conversion at T0, 1 bar, by minimization: 0.4472
At T0, 1 bar: p(SiCl2) 0.6180 bar, p(SiCl4) 0.3820 bar
Half conversion at 1 bar: 1550.5 K
Half conversion at 10 Torr: 1323.8 K
Shift of T0 for +10 kJ/mol in H: +47.2 K
Shift of T0 for +5 J/mol/K in S: -36.2 K (linear)
Same entropy shift from re-solved root: -35.3 K
Rough bonds: SiCl4 2.0, SiCl2 2.1 angstrom
Rough SiCl2 angle: 100 deg; Si Debye T: 640 K
Rough SiCl4 wavenumbers (1/cm): 420 150 150 620 620 620 220 220 220
Rough SiCl2 wavenumbers (1/cm): 510 500 200
Model entropy SiCl2 at reference T: 282.3 J/mol/K
Model entropy SiCl4 at reference T: 330.7 J/mol/K
Model entropy solid Si at reference T: 16.9 J/mol/K
Model reaction entropy at reference T: 217.1 J/mol/K
Reaction heat capacity at reference T: -7.68 J/mol/K
Reaction heat capacity at T0: -16.16 J/mol/K
Corrected enthalpy at T0: 307.1 kJ/mol
Corrected entropy at T0: 189.8 J/mol/K
Corrected free energy at T0: 16.10 kJ/mol
Corrected K at T0: 0.283
Corrected x at T0, 1 bar: 0.257
One-step shift from heat capacities: 84.8 K
Zero with heat capacities, full root: 1618.1 K
Extra solid heat capacity, rough: 2 J/mol/K
Further shift from it: +15.0 K
Rough Si melting point: 1690 K
Melting point minus corrected zero: 72 K
Rough formation H: SiCl3 -320, SiCl4 -660 kJ/mol
Rough SiCl3 entropy: 320 J/mol/K
Per SiCl3 formed: H 175 kJ/mol, S 68 J/mol/K
Rough SiCl3 pressure at T0: 1.8e-03 bar
Rough virial coefficient: 100 cm3/mol
Relative gas non-ideality at T0, 1 bar: 7.8e-04
```
